**Low-rank update of a spin device after one moment reversal**

The program tests $G'=G+GP\tau P^TG$, where $G$ is the device Green function, $P$ selects the reversed atom's two spin-orbitals, $\tau=(1-\delta g)^{-1}\delta$, $g=P^TGP$ and $\delta=\Delta\,\mathbf m\cdot\boldsymbol\sigma$. Here $\Delta$ is the exchange splitting, $\mathbf m$ the original moment direction and $\boldsymbol\sigma$ the Pauli matrices. It asserts agreement with full inversion for the whole Green function after one reversal, and for the transmission after reversing each of 120 atoms. Further assertions cover the closed chain formula, the singular bound-state case, the determinant ratio, current conservation, a rank-18 change and 300 successive updates. The central reversal lowers the transmission from 6.997 to 6.677, and the two methods differ by $2.7\times10^{-15}$. Once $G$ is stored, the corner update for the larger matrix ran about 2500 times faster than dense inversion and 64 times faster than the slice recursion coded here. The second ratio depends strongly on the implementation and on timing noise. The output also sizes thermal smearing, electrostatic feedback, spin–orbit coupling, canting and phonon decoherence under rough assumptions. The feedback estimate is a single pass, not a self-consistent result, and the phonon figures for the transmission and its change count only electrons that stay coherent.

## Numerical check

```python
"""
Result under test: reversing one atomic moment changes the device Green function
G = (E - H - Sigma_L - Sigma_R)^(-1) by an exact rank-two term,
    G' = G + G[:, i] tau G[i, :],  tau = (1 - delta g)^(-1) delta,
with g = G[i, i] the 2x2 spin block of atom i and delta = Delta m_i.sigma.
The transmission Tr[Gamma_L G'_LR Gamma_R G'_LR^+] then equals the one from a
new full inversion, at lower cost once G is stored.
Symbols: HOP hopping t, SPLIT exchange splitting Delta (on-site -Delta/2 m.sigma),
MU Fermi energy relative to the mean on-site energy; all energies in eV.
Orbital order: slice along the strip, atom across the strip, spin.
"""
import os
os.environ["OPENBLAS_NUM_THREADS"] = "1"
os.environ["OMP_NUM_THREADS"] = "1"
import time
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag

HOP, SPLIT, MU = 0.5, 0.5, 0.9
WIDTH, LENGTH, SPACING = 6, 20, 0.25
TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e
QUANTUM = const.e**2 / const.h * 1e6          # e^2/h in microsiemens
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ONE = np.eye(2)
inv = np.linalg.inv


def spin_dot(m):
    return np.einsum("a,aij->ij", m, PAULI)


def wall(length, width):
    """Moments turning from +z to -z in the xz plane."""
    angle = np.pi * np.arange(1, length + 1) / (length + 1)
    rows = np.stack([np.sin(angle), 0 * angle, np.cos(angle)], axis=1)
    return np.repeat(rows, width, axis=0)


def uniform(length, width):
    return np.tile([0.0, 0.0, 1.0], (length * width, 1))


def hamiltonian(moments, width, rashba=0.0):
    count = len(moments)
    h = np.zeros((count, 2, count, 2), complex)
    along = -HOP * ONE + 1j * rashba * PAULI[1]
    across = -HOP * ONE - 1j * rashba * PAULI[0]
    for i in range(count):
        h[i, :, i, :] = -SPLIT / 2 * spin_dot(moments[i])
        if i + width < count:
            h[i, :, i + width, :] = along
            h[i + width, :, i, :] = along.conj().T
        if (i + 1) % width:
            h[i, :, i + 1, :] = across
            h[i + 1, :, i, :] = across.conj().T
    return h.reshape(2 * count, 2 * count)


def self_energy(energy, width, direction):
    """Semi-infinite strip magnetised along direction * z, retarded branch."""
    k = np.arange(1, width + 1)
    modes = np.sqrt(2 / (width + 1)) * np.sin(np.outer(k, k) * np.pi / (width + 1))
    centre = -2 * HOP * np.cos(k * np.pi / (width + 1))
    sigma = np.zeros((2 * width, 2 * width), complex)
    for s, sign in ((0, 1), (1, -1)):
        z = complex(energy) + sign * direction * SPLIT / 2 - centre
        root = np.sqrt(z - 2 * HOP) * np.sqrt(z + 2 * HOP)
        sigma[s::2, s::2] = (modes * ((z - root) / 2)) @ modes.T
    return sigma


def open_device(energy, h, width, ends=(1, -1)):
    """Returns the matrix E - H - Sigma and the two lead broadenings."""
    b = 2 * width
    left, right = (self_energy(energy, width, d) for d in ends)
    a = energy * np.eye(len(h)) - h
    a[:b, :b] -= left
    a[-b:, -b:] -= right
    return a, 1j * (left - left.conj().T), 1j * (right - right.conj().T)


def transmission(corner, gam_l, gam_r):
    return np.trace(gam_l @ corner @ gam_r @ corner.conj().T).real


def full_t(g, gam_l, gam_r):
    b = len(gam_l)
    return transmission(g[:b, -b:], gam_l, gam_r)


def scattering(g_block, delta):
    return np.linalg.solve(np.eye(len(delta)) - delta @ g_block, delta)


def orbitals(sites):
    return np.ravel([[2 * i, 2 * i + 1] for i in np.atleast_1d(sites)])


def updated_green(g, idx, delta):
    tau = scattering(g[np.ix_(idx, idx)], delta)
    return g + (g[:, idx] @ tau) @ g[idx, :]


def updated_t(g, idx, delta, gam_l, gam_r):
    b = len(gam_l)
    tau = scattering(g[np.ix_(idx, idx)], delta)
    corner = g[:b, -b:] + g[:b, idx] @ tau @ g[idx, -b:]
    return transmission(corner, gam_l, gam_r)


def recursive_corner(a, b):
    """First-to-last-slice block of the inverse, slice by slice."""
    g = inv(a[:b, :b])
    corner = g
    for k in range(b, len(a), b):
        up, down = a[k - b:k, k:k + b], a[k:k + b, k - b:k]
        g = inv(a[k:k + b, k:k + b] - down @ g @ up)
        corner = -corner @ up @ g
    return corner


def reversed_moment(moments, site):
    out = moments.copy()
    out[site] *= -1
    return out


def charge_change(h, site, delta, mu, width, ends):
    """Change of electron number per atom, from a vertical energy path."""
    x, w = np.polynomial.legendre.leggauss(64)
    x, w = (x + 1) / 2, w / 2
    idx = orbitals(site)
    total = np.zeros(len(h) // 2)
    for xx, ww in zip(x, w):
        energy = mu + 0.5j * xx / (1 - xx)
        if ends is None:
            a = energy * np.eye(len(h)) - h
        else:
            a = open_device(energy, h, width, ends)[0]
        g = inv(a)
        tau = scattering(g[np.ix_(idx, idx)], delta)
        diag = np.sum((g[:, idx] @ tau) * g[idx, :].T, axis=1)
        total += 0.5 * ww / (1 - xx)**2 * diag.real.reshape(-1, 2).sum(axis=1)
    return total / np.pi


def median_time(task, repeats):
    task()
    spent = []
    for _ in range(repeats):
        start = time.perf_counter()
        task()
        spent.append(time.perf_counter() - start)
    return float(np.median(spent))


def show(name, m):
    cells = "  ".join(f"{v.real:+.5f}{v.imag:+.5f}i" for v in m.ravel())
    print(f"{name} [uu ud du dd]: {cells}")


# Uniform strip: transmission must equal the number of open modes.
h_uni = hamiltonian(uniform(4, WIDTH), WIDTH)
a, gl, gr = open_device(MU, h_uni, WIDTH, (1, 1))
slice_levels = np.linalg.eigvalsh(h_uni[:2 * WIDTH, :2 * WIDTH])
open_modes = int(np.sum(abs(MU - slice_levels) < 2 * HOP))
t_uniform = full_t(inv(a), gl, gr)
assert abs(t_uniform - open_modes) < 1e-9

# Uniform chain with one reversed moment: closed formula for each spin.
chain = uniform(5, 1)
h_chain = hamiltonian(chain, 1)
e_chain = 0.3
a, gl, gr = open_device(e_chain, h_chain, 1, (1, 1))
d_chain = SPLIT * spin_dot(chain[2])
t_chain = updated_t(inv(a), orbitals(2), d_chain, gl, gr)
v2 = 4 * HOP**2 - (e_chain + np.array([1, -1]) * SPLIT / 2)**2
t_closed = np.sum(v2 / (v2 + SPLIT**2))
a_rev = open_device(e_chain, hamiltonian(reversed_moment(chain, 2), 1), 1, (1, 1))[0]
assert abs(t_chain - t_closed) < 1e-11
assert abs(full_t(inv(a_rev), gl, gr) - t_closed) < 1e-11

# Bound majority state inside the minority band: the small matrix is singular.
e_bound = np.sqrt(4 * HOP**2 + SPLIT**2) - SPLIT / 2
assert abs(e_bound - SPLIT / 2) < 2 * HOP
dets = []
for e in (e_bound, e_bound + 0.01):
    g_chain = inv(open_device(e, h_chain, 1, (1, 1))[0])
    dets.append(abs(np.linalg.det(ONE - d_chain @ g_chain[4:6, 4:6])))
assert dets[0] < 1e-10 and dets[1] > 1e-3
e_near = e_bound + 1e-6
a, gl, gr = open_device(e_near, h_chain, 1, (1, 1))
t_near = updated_t(inv(a), orbitals(2), d_chain, gl, gr)
v2_minor = 4 * HOP**2 - (e_near - SPLIT / 2)**2
assert abs(t_near - v2_minor / (v2_minor + SPLIT**2)) < 1e-7

# Worked example: domain wall, one central moment reversed.
moments = wall(LENGTH, WIDTH)
h = hamiltonian(moments, WIDTH)
a, gam_l, gam_r = open_device(MU, h, WIDTH)
g = inv(a)
t_before = full_t(g, gam_l, gam_r)
col, row = LENGTH // 2 - 1, WIDTH // 2 - 1
site = col * WIDTH + row
idx = orbitals(site)
delta = SPLIT * spin_dot(moments[site])
g_site = g[np.ix_(idx, idx)]
tau = scattering(g_site, delta)
h_rev = hamiltonian(reversed_moment(moments, site), WIDTH)
a_rev = open_device(MU, h_rev, WIDTH)[0]
g_full = inv(a_rev)
g_new = updated_green(g, idx, delta)
t_after = updated_t(g, idx, delta, gam_l, gam_r)
t_full = full_t(g_full, gam_l, gam_r)
green_error = np.max(abs(g_new - g_full))
assert green_error < 1e-10 and abs(t_after - t_full) < 1e-10
b = 2 * WIDTH
assert abs(transmission(recursive_corner(a_rev, b), gam_l, gam_r) - t_full) < 1e-9
change_rank = np.linalg.matrix_rank(g_full - g, tol=1e-10)
assert change_rank == 2

# Determinant ratio, and current conservation for the updated function.
s1, l1 = np.linalg.slogdet(a_rev)
s0, l0 = np.linalg.slogdet(a)
det_small = np.linalg.det(ONE - delta @ g_site)
assert abs(s1 / s0 * np.exp(l1 - l0) - det_small) < 1e-9
gamma = np.zeros_like(g)
gamma[:b, :b] += gam_l
gamma[-b:, -b:] += gam_r
spectral = 1j * (g_new - g_new.conj().T)
assert np.max(abs(spectral - g_new @ gamma @ g_new.conj().T)) < 1e-9

# First-order amplitude: the small matrix tau replaced by delta.
t_born = transmission(g[:b, -b:] + g[:b, idx] @ delta @ g[idx, -b:], gam_l, gam_r)
assert abs(t_born - t_full) > 1e-6

# Every atom of the device, update against full inversion.
scan, scan_error = [], 0.0
for i in range(len(moments)):
    quick = updated_t(g, orbitals(i), SPLIT * spin_dot(moments[i]), gam_l, gam_r)
    a_i = open_device(MU, hamiltonian(reversed_moment(moments, i), WIDTH), WIDTH)[0]
    scan_error = max(scan_error, abs(quick - full_t(inv(a_i), gam_l, gam_r)))
    scan.append(quick - t_before)
scan = np.array(scan)
assert scan_error < 1e-10

# Nine atoms at once: rank 18.
nine = [(col + i) * WIDTH + row + j for i in (-1, 0, 1) for j in (-1, 0, 1)]
idx9 = orbitals(nine)
delta9 = block_diag(*[SPLIT * spin_dot(moments[i]) for i in nine])
g9 = inv(open_device(MU, hamiltonian(reversed_moment(moments, nine), WIDTH), WIDTH)[0])
error9 = np.max(abs(updated_green(g, idx9, delta9) - g9))
rank9 = np.linalg.matrix_rank(g9 - g, tol=1e-10)
assert error9 < 1e-10 and rank9 == 18

# A long sequence of accepted reversals.
rng = np.random.default_rng(7)
walk, g_walk, flips = moments.copy(), g.copy(), 300
for i in rng.integers(0, len(moments), flips):
    g_walk = updated_green(g_walk, orbitals(i), SPLIT * spin_dot(walk[i]))
    walk[i] *= -1
g_fresh = inv(open_device(MU, hamiltonian(walk, WIDTH), WIDTH)[0])
walk_error = np.max(abs(g_walk - g_fresh))
assert walk_error < 1e-8

# Measured cost at two lengths.
timing = {}
for length in (LENGTH, 3 * LENGTH):
    m_t = wall(length, WIDTH)
    a_t, l_t, r_t = open_device(MU, hamiltonian(m_t, WIDTH), WIDTH)
    g_t = inv(a_t)
    i_t = (length // 2) * WIDTH + row
    x_t, d_t = orbitals(i_t), SPLIT * spin_dot(m_t[i_t])
    timing[length] = (
        median_time(lambda: inv(a_t), 5),
        median_time(lambda: recursive_corner(a_t, b), 9),
        median_time(lambda: updated_green(g_t, x_t, d_t), 15),
        median_time(lambda: updated_t(g_t, x_t, d_t, l_t, r_t), 101))
short, long = timing[LENGTH], timing[3 * LENGTH]
assert long[2] < long[0] / 2 and long[3] < long[0] / 20
assert long[0] / long[3] > 2 * short[0] / short[3]
assert long[3] < long[1]
break_even = long[0] / (long[1] - long[3])
time9 = median_time(lambda: updated_t(g, idx9, delta9, gam_l, gam_r), 101)

# Neglected effect: thermal smearing of the electron energies.
thermal = []
for points in (40, 80):
    u = (np.arange(points) + 0.5) / points
    pairs = []
    for e in MU + KT * np.log((1 - u) / u):
        a_e, l_e, r_e = open_device(e, h, WIDTH)
        g_e = inv(a_e)
        t_e = full_t(g_e, l_e, r_e)
        pairs.append((t_e, updated_t(g_e, idx, delta, l_e, r_e) - t_e))
    thermal.append(np.mean(pairs, axis=0))

# Charge formula tested on an isolated cluster by diagonalization.
m_c = wall(3, 2)
h_c, h_c2 = hamiltonian(m_c, 2), hamiltonian(reversed_moment(m_c, 2), 2)
(e1, c1), (e2, c2) = np.linalg.eigh(h_c), np.linalg.eigh(h_c2)
levels = np.sort(np.concatenate([e1, e2]))
gap = np.argmax(np.diff(levels))
mu_c = (levels[gap] + levels[gap + 1]) / 2
occupied = [np.sum(abs(c[:, e < mu_c])**2, axis=1).reshape(-1, 2).sum(axis=1)
            for e, c in ((e1, c1), (e2, c2))]
path = charge_change(h_c, 2, SPLIT * spin_dot(m_c[2]), mu_c, 2, None)
assert np.max(abs(path - (occupied[1] - occupied[0]))) < 1e-6

# Neglected effect: one pass of electrostatic feedback.
HUBBARD = 2.0
dn = charge_change(h, site, delta, MU, WIDTH, (1, -1))
h_feed = h_rev + np.diag(np.repeat(HUBBARD * dn, 2))
t_feed = full_t(inv(open_device(MU, h_feed, WIDTH)[0]), gam_l, gam_r)


def pair_for(h_any, delta_any):
    g_any = inv(open_device(MU, h_any, WIDTH)[0])
    t0 = full_t(g_any, gam_l, gam_r)
    return t0, updated_t(g_any, idx, delta_any, gam_l, gam_r) - t0


# Neglected effects: spin-orbit hopping, phonon decoherence, thermal canting.
RASHBA, PHONON, SPREAD = 0.05, 0.3, 0.25
t_so, dt_so = pair_for(hamiltonian(moments, WIDTH, RASHBA), delta)
rate = 2 * np.pi * PHONON * KT
t_ph, dt_ph = pair_for(h - 0.5j * rate * np.eye(len(h)), delta)
canted, cosines = [], []
for _ in range(24):
    m_k = moments + SPREAD * rng.standard_normal(moments.shape)
    m_k /= np.linalg.norm(m_k, axis=1)[:, None]
    cosines.append(np.mean(np.sum(m_k * moments, axis=1)))
    canted.append(pair_for(hamiltonian(m_k, WIDTH), SPLIT * spin_dot(m_k[site])))
canted = np.array(canted)

dt = t_after - t_before
print(f"hopping {HOP} eV, exchange splitting {SPLIT} eV, Fermi energy {MU} eV")
print(f"strip {WIDTH} x {LENGTH} atoms, spacing {SPACING} nm, "
      f"length {LENGTH*SPACING:.2f} nm, matrix size {len(h)}")
print(f"uniform strip: open modes {open_modes}, transmission {t_uniform:.10f}")
print(f"chain test at {e_chain} eV: update {t_chain:.10f}, closed {t_closed:.10f}")
print(f"chain bound-state energy {e_bound:.6f} eV")
print(f"|det(1-delta g)| there {dets[0]:.1e}, 0.01 eV above {dets[1]:.4f}")
print(f"chain transmission 1e-6 eV above the bound state {t_near:.6f}")
print(f"reversed atom: slice {col+1}, row {row+1}; moment before (x,y,z) "
      + " ".join(f"{v:.5f}" for v in moments[site]))
show("g (1/eV)", g_site)
show("delta (eV)", delta)
show("tau (eV)", tau)
print(f"det(1-delta g) {det_small.real:+.6f}{det_small.imag:+.6f}i, "
      f"condition number {np.linalg.cond(ONE-delta@g_site):.3f}")
print(f"transmission before reversal {t_before:.10f}")
print(f"transmission after, low-rank update {t_after:.10f}")
print(f"transmission after, full inversion  {t_full:.10f}")
print(f"difference of the two {abs(t_after-t_full):.1e}; "
      f"largest Green-function error {green_error:.1e} 1/eV")
print(f"change of transmission {dt:+.6f}; first-order amplitude {t_born-t_before:+.6f}")
print(f"e^2/h {QUANTUM:.4f} uS; conductance before {QUANTUM*t_before:.3f} uS, "
      f"after {QUANTUM*t_after:.3f} uS, change {QUANTUM*dt:+.3f} uS")
print(f"rank of G'-G: one atom {change_rank}, nine atoms {rank9} "
      f"(error {error9:.1e} 1/eV)")
print(f"scan of {len(scan)} atoms: largest transmission error {scan_error:.1e}")
for name, k in (("lowest", np.argmin(scan)), ("highest", np.argmax(scan))):
    print(f"scan {name} change {scan[k]:+.6f} at slice {k//WIDTH+1}, row {k%WIDTH+1}")
print(f"Green-function error after {flips} successive updates {walk_error:.1e} 1/eV")
for length, t in timing.items():
    print(f"matrix size {2*WIDTH*length}, times in ms: inversion {t[0]*1e3:.3f}, "
          f"recursion {t[1]*1e3:.3f}, full update {t[2]*1e3:.3f}, "
          f"corner update {t[3]*1e3:.4f}")
    print(f"  inversion time / full update {t[0]/t[2]:.1f}, "
          f"/ corner update {t[0]/t[3]:.0f}; recursion / corner {t[1]/t[3]:.1f}")
print(f"trial reversals that repay the inversion against recursion, "
      f"larger matrix: {break_even:.1f}")
print(f"corner update of rank 18, smaller matrix: {time9*1e3:.4f} ms")
print(f"thermal energy at {TEMPERATURE:.0f} K: {KT*1e3:.3f} meV")
for points, (t0, d0) in zip((40, 80), thermal):
    print(f"thermal average, {points} energies: transmission {t0:.5f}, change {d0:+.5f}")
print(f"induced charge: reversed atom {dn[site]:+.5f}, largest size "
      f"{np.max(abs(dn)):.5f}, device sum {dn.sum():+.5f} electrons")
print(f"feedback with U = {HUBBARD} eV: largest shift {HUBBARD*np.max(abs(dn))*1e3:.2f} "
      f"meV, change of transmission {t_feed-t_before:+.6f}")
print(f"spin-orbit hopping {RASHBA} eV: transmission {t_so:.5f}, change {dt_so:+.5f}")
print(f"phonon coupling {PHONON}: hbar/tau {rate*1e3:.2f} meV, coherent transmission "
      f"{t_ph:.5f}, change {dt_ph:+.5f}")
print(f"canting: spread {SPREAD} per component, mean cosine {np.mean(cosines):.4f}, "
      f"{len(canted)} samples")
print(f"  transmission {canted[:,0].mean():.5f} (sd {canted[:,0].std(ddof=1):.5f}), "
      f"change {canted[:,1].mean():+.5f} (sd {canted[:,1].std(ddof=1):.5f})")
print("PASS")
```

Running it gives:

```
hopping 0.5 eV, exchange splitting 0.5 eV, Fermi energy 0.9 eV
strip 6 x 20 atoms, spacing 0.25 nm, length 5.00 nm, matrix size 240
uniform strip: open modes 7, transmission 7.0000000000
chain test at 0.3 eV: update 1.5357469557, closed 1.5357469557
chain bound-state energy 0.868034 eV
|det(1-delta g)| there 2.6e-16, 0.01 eV above 0.0500
chain transmission 1e-6 eV above the bound state 0.711992
reversed atom: slice 10, row 3; moment before (x,y,z) 0.99720 0.00000 0.07473
g (1/eV) [uu ud du dd]: +0.34645-0.86519i  +0.04878+0.03873i  +0.04878+0.03873i  +0.33001-0.84323i
delta (eV) [uu ud du dd]: +0.03737+0.00000i  +0.49860+0.00000i  +0.49860+0.00000i  -0.03737+0.00000i
tau (eV) [uu ud du dd]: +0.08908-0.19949i  +0.43530-0.05114i  +0.43530-0.05114i  +0.02528-0.19825i
det(1-delta g) +1.104768+0.107557i, condition number 1.360
transmission before reversal 6.9971524050
transmission after, low-rank update 6.6774776655
transmission after, full inversion  6.6774776655
difference of the two 2.7e-15; largest Green-function error 1.6e-15 1/eV
change of transmission -0.319675; first-order amplitude +0.382332
e^2/h 38.7405 uS; conductance before 271.073 uS, after 258.689 uS, change -12.384 uS
rank of G'-G: one atom 2, nine atoms 18 (error 3.0e-15 1/eV)
scan of 120 atoms: largest transmission error 8.0e-15
scan lowest change -0.493235 at slice 6, row 6
scan highest change -0.185241 at slice 10, row 2
Green-function error after 300 successive updates 1.1e-14 1/eV
matrix size 240, times in ms: inversion 7.494, recursion 0.538, full update 0.245, corner update 0.0555
  inversion time / full update 30.6, / corner update 135; recursion / corner 9.7
matrix size 720, times in ms: inversion 130.824, recursion 3.332, full update 4.025, corner update 0.0517
  inversion time / full update 32.5, / corner update 2529; recursion / corner 64.4
trial reversals that repay the inversion against recursion, larger matrix: 39.9
corner update of rank 18, smaller matrix: 0.1278 ms
thermal energy at 300 K: 25.852 meV
thermal average, 40 energies: transmission 6.93094, change -0.35936
thermal average, 80 energies: transmission 6.91571, change -0.35476
induced charge: reversed atom -0.03199, largest size 0.03199, device sum -0.04208 electrons
feedback with U = 2.0 eV: largest shift 63.99 meV, change of transmission -0.202467
spin-orbit hopping 0.05 eV: transmission 6.55816, change -0.34720
phonon coupling 0.3: hbar/tau 48.73 meV, coherent transmission 1.97051, change -0.08028
canting: spread 0.25 per component, mean cosine 0.9392, 24 samples
  transmission 5.93090 (sd 0.17223), change -0.18400 (sd 0.08942)
PASS
```
